# Eighth-root penetration along triple junctions with leaking grain boundaries: a program that tests the result

```python
"""Triple-junction penetration with boundaries that leak into the lattice.

Result under test: L_t = sqrt(Lam * L_b), proportional to t**(1/8), where
  L_b = sqrt(delta*D_b/2) * (t/D_l)**(1/4)   boundary leakage length
  Lam = q*D_t/(3*delta*D_b)                  junction-to-boundary length
  D_l, D_b, D_t  lattice, boundary and junction diffusivities
  delta, q       boundary width and junction cross-section
The surface fraction is 1 from t = 0. Internal units: micrometre, second.
The time-domain calculation solves local diffusion and conservation, but
assumes that boundaries carry tracer only away from the junction, not down
from the surface, and that the lattice carries it only away from boundaries.
"""
import numpy as np
import mpmath as mp
import scipy.sparse as sp
from scipy.sparse.linalg import splu, spsolve
from scipy.optimize import brentq
from scipy.special import gamma

CM2 = 1.0e8                      # square micrometres in one square centimetre
D_l, D_b, D_t = 1e-16 * CM2, 1e-11 * CM2, 1e-8 * CM2
delta = 1.0e-3                   # micrometre
q = 400.0e-6                     # square micrometre
edge = 50.0                      # grain-edge length and facet width
hour = 3600.0
T = 100.0 * hour


def boundary_length(t, dl=D_l, db=D_b):
    return np.sqrt(delta * db / 2) * (t / dl) ** 0.25


def junction_length(t, dl=D_l, db=D_b, dt=D_t):
    return np.sqrt(q * dt / (3 * delta * db) * boundary_length(t, dl, db))


def profile(xi, order):
    """Inverse Laplace transform of exp(-xi*s**order)/s at unit time."""
    x, nu = mp.mpf(float(xi)), mp.mpf(order)
    return float(mp.fsum((-x) ** n * mp.rgamma(n + 1) * mp.rgamma(1 - nu * n)
                         for n in range(121)))


def stretched(fine, last, count):
    return fine * np.sinh(np.linspace(0, np.arcsinh(last / fine), count))


def cells(nodes):
    """Control volumes and stiffness matrix of minus the second derivative."""
    n = len(nodes)
    h = np.diff(nodes)
    volume = np.zeros(n)
    volume[:-1] += h / 2
    volume[1:] += h / 2
    diagonal = np.zeros(n)
    diagonal[:-1] += 1 / h
    diagonal[1:] += 1 / h
    stiff = sp.diags([diagonal, -1 / h, -1 / h], [0, 1, -1],
                     format="csr") if n > 1 else sp.csr_matrix((1, 1))
    return volume, stiff


def first_node(n):
    return sp.csr_matrix(([1.0], ([0], [0])), shape=(n, n))


def triple(a, b, c):
    return sp.kron(sp.kron(a, b), c, format="csc")


def evolve(x, y, z, boundary_store=0.0, junction_store=0.0):
    """Backward Euler for three boundaries, six lattice sides, one junction."""
    vx, kx = cells(x)
    vy, ky = cells(y)
    vz, kz = cells(z)
    nx, ny, nz = len(x), len(y), len(z) - 1
    X, Y, Z = sp.diags(vx), sp.diags(vy), sp.diags(vz[1:])
    ex, ey = first_node(nx), first_node(ny)
    capacity = (6 * triple(Z, Y, X)
                + 3 * delta * boundary_store * triple(Z, Y, ex)
                + q * junction_store * triple(Z, ey, ex))
    stiffness = (6 * D_l * triple(Z, Y, kx)
                 + 3 * delta * D_b * triple(Z, ky, ex)
                 + q * D_t * triple(kz[1:, 1:], ey, ex))
    source = np.zeros((nz, ny, nx))
    source[:, 0, 0] = -q * D_t * kz[1:, 0].toarray().ravel()
    source = source.ravel()
    c = np.zeros(nz * ny * nx)
    store = capacity.diagonal()
    octaves = 12
    step = T / 2 ** octaves / 32
    depths = []
    for octave in range(octaves + 1):
        if octave:
            step *= 2
        solver = splu((capacity / step + stiffness).tocsc(),
                      permc_spec="MMD_AT_PLUS_A", diag_pivot_thresh=0.0,
                      options={"SymmetricMode": True})
        for _ in range(16 if octave else 32):
            c = solver.solve(store / step * c + source)
        line = np.r_[1.0, c.reshape(nz, ny, nx)[:, 0, 0]]
        depths.append(float(vz @ line))
    return np.array(depths), line


Lam = q * D_t / (3 * delta * D_b)
ell = np.sqrt(D_l * T)
L_b, L_t = boundary_length(T), junction_length(T)

# Leaking case: lattice, boundary and junction resolved in time.
x = stretched(0.01 * ell, 7 * ell, 40)
y = stretched(0.05 * L_b, 12 * L_b, 36)
z = stretched(L_t, 8 * L_t, 37)
leaky, line = evolve(x, y, z)
mean_formula = L_t / gamma(9 / 8)
growth = leaky[-1] / leaky[-9]
exponent = np.log(growth) / np.log(256)
assert abs(growth / 2 - 1) < 0.015       # time-step and grid error
assert abs(leaky[-1] / mean_formula - 1) < 0.015
series = np.array([profile(v / L_t, 0.125) for v in z])
profile_error = np.max(np.abs(series - line))
assert profile_error < 0.01

# The same case with the neglected storage restored.
stored, _ = evolve(x, y, z, 1.0, 1.0)
storage_change = stored[-1] / leaky[-1] - 1
assert abs(storage_change) < 0.02

# Control: sealed lattice, so that boundaries keep what they receive.
L_sealed = np.sqrt(q * D_t / (3 * delta)) * (T / D_b) ** 0.25
y_sealed = stretched(0.02 * np.sqrt(D_b * T), 8 * np.sqrt(D_b * T), 90)
z_sealed = stretched(0.5 * L_sealed, 10 * L_sealed, 90)
sealed, _ = evolve(np.array([0.0]), y_sealed, z_sealed, 1.0, 0.0)
sealed_growth = sealed[-1] / sealed[-9]
sealed_exponent = np.log(sealed_growth) / np.log(256)
assert abs(sealed_growth / 4 - 1) < 0.02
assert abs(sealed[-1] * gamma(5 / 4) / L_sealed - 1) < 0.02


# Depth diffusion in the boundary sheet: decay rate of the deep tail.
def tail_rate(length, kb):
    return np.sqrt((np.sqrt(1 + 4 * (length * kb) ** 2) - 1)
                   / (2 * length ** 2))


ratio_test = 3.0
ys, zs = np.arange(0, 10.05, 0.1), np.arange(0, 22.05, 0.1)
vy, ky = cells(ys)
vz, kz = cells(zs)
Y, Z = sp.diags(vy), sp.diags(vz[1:-1])
inner = kz[1:-1, 1:-1]
matrix = (sp.kron(inner, Y) + sp.kron(Z, ky) + sp.kron(Z, Y)
          + ratio_test * sp.kron(inner, first_node(len(ys))))
weight = vy.copy()
weight[0] += ratio_test
rhs = np.kron(-kz[1:-1, 0].toarray().ravel(), weight)
sheet = spsolve(matrix.tocsc(), rhs).reshape(len(zs) - 2, len(ys))[:, 0]
i, j = 89, 119                          # depths 9 and 12
sheet_rate = np.log(sheet[i] / sheet[j]) / (zs[j + 1] - zs[i + 1])
rate_formula = tail_rate(ratio_test, 1.0)
assert abs(sheet_rate / rate_formula - 1) < 0.01
assert abs(sheet_rate * np.sqrt(ratio_test) - 1) > 0.04


def local_exponent(length, t):
    k2 = (length * tail_rate(length, 1 / boundary_length(t))) ** 2
    return (1 + k2) / (4 * (1 + 2 * k2))


for length in (0.1 * L_b, L_b, Lam):
    e = 1e-3
    r1 = tail_rate(length, 1 / boundary_length(T * np.exp(-e)))
    r2 = tail_rate(length, 1 / boundary_length(T * np.exp(e)))
    assert abs(np.log(r1 / r2) / (2 * e) - local_exponent(length, T)) < 1e-5

# Hierarchy of lengths required by the law, for the example's own numbers.
assert delta < ell and np.sqrt(q) < ell < L_b < L_t < Lam
assert L_b < edge / 2 and L_t < edge

xi10 = brentq(lambda v: profile(v, 0.125) - 0.1, 0.1, 6)
xi10_b = brentq(lambda v: profile(v, 0.25) - 0.1, 0.1, 6)
tail_length = 1 / tail_rate(Lam, 1 / L_b)
junction_storage = q / T / (3 * delta * D_b / L_b)


def show(label, value, unit="", fmt=".4g"):
    print(f"{label}: {value:{fmt}} {unit}".rstrip())


show("lattice diffusivity D_l", D_l / CM2, "cm2/s")
show("boundary diffusivity D_b", D_b / CM2, "cm2/s")
show("junction diffusivity D_t", D_t / CM2, "cm2/s")
show("boundary width delta", delta * 1e3, "nm")
show("junction cross-section q", q * 1e6, "nm2")
show("junction width sqrt(q)", np.sqrt(q) * 1e3, "nm")
show("grain-edge length", edge, "um")
show("anneal time", T / hour, "h")
show("lattice length sqrt(D_l t)", ell * 1e3, "nm")
show("boundary length L_b", L_b, "um")
show("length Lambda", Lam, "um")
show("junction length L_t", L_t, "um")
show("ratio L_t/L_b", L_t / L_b)
show("ratio Lambda/L_b", Lam / L_b)
show("integrated junction depth, formula", mean_formula, "um")
show("integrated junction depth, time-domain", leaky[-1], "um")
show("same depth at 1/256 of the time, time-domain", leaky[-9], "um")
show("depth growth for 256 times the time", growth)
show("fitted exponent, leaking lattice", exponent, "", ".4f")
show("largest profile difference, series and time-domain", profile_error)
show("10 percent point in units of L_t", xi10)
show("10 percent depth on junction", xi10 * L_t, "um")
show("10 percent depth on boundary far from junction", xi10_b * L_b, "um")
show("sealed-lattice length", L_sealed, "um")
show("sealed-lattice integrated depth, formula",
     L_sealed / gamma(5 / 4), "um")
show("sealed-lattice integrated depth, time-domain", sealed[-1], "um")
show("sealed-lattice growth for 256 times the time", sealed_growth)
show("fitted exponent, sealed lattice", sealed_exponent, "", ".4f")
show("sheet test Lambda/L_b", ratio_test)
show("sheet test decay rate times L_b, computed", sheet_rate)
show("sheet test decay rate times L_b, formula", rate_formula)
show("sheet test decay rate times L_b, leading law", ratio_test ** -0.5)
show("example tail length with depth diffusion", tail_length, "um")
show("change of tail length by depth diffusion", 100 * (tail_length / L_t - 1), "%")
show("Laplace tail exponent in example", local_exponent(Lam, T), "", ".4f")
show("Laplace tail exponent if Lambda = L_b", local_exponent(L_b, T), "", ".4f")
show("change of depth by storage", 100 * storage_change, "%")
show("boundary storage over lattice uptake", 100 * delta / (2 * ell), "%")
show("junction storage over boundary leak", 100 * junction_storage, "%")
show("lattice-field overlap, sqrt(D_l t)/L_b", 100 * ell / L_b, "%")
show("finite-facet loss of leak", 100 * (1 - np.tanh(edge / 2 / L_b)), "%")
show("fraction left at end of grain edge",
     100 * profile(edge / L_t, 0.125), "%")
show("time when sqrt(D_l t) equals junction width", q / D_l / hour, "h")
show("time when L_b equals half the facet",
     T * (edge / 2 / L_b) ** 4 / hour, "h")
show("D_t/D_b in example", D_t / D_b)
show("D_t/D_b for Lambda = L_b, filled channel", 3 * delta * L_b / q)
show("D_t/D_b for Lambda = L_b, dry junction q = delta^2", 3 * L_b / delta)
show("L_t factor for tenfold D_t", junction_length(T, dt=10 * D_t) / L_t)
show("L_t factor for tenfold D_b", junction_length(T, db=10 * D_b) / L_t)
show("L_t factor for tenfold D_l", junction_length(T, dl=10 * D_l) / L_t)
show("L_t factor for tenfold time", junction_length(10 * T) / L_t)
print("no test failed")
```

It prints:

```
lattice diffusivity D_l: 1e-16 cm2/s
boundary diffusivity D_b: 1e-11 cm2/s
junction diffusivity D_t: 1e-08 cm2/s
boundary width delta: 1 nm
junction cross-section q: 400 nm2
junction width sqrt(q): 20 nm
grain-edge length: 50 um
anneal time: 100 h
lattice length sqrt(D_l t): 60 nm
boundary length L_b: 1.732 um
length Lambda: 133.3 um
junction length L_t: 15.2 um
ratio L_t/L_b: 8.774
ratio Lambda/L_b: 76.98
integrated junction depth, formula: 16.14 um
integrated junction depth, time-domain: 16.11 um
same depth at 1/256 of the time, time-domain: 8.07 um
depth growth for 256 times the time: 1.996
fitted exponent, leaking lattice: 0.1247
largest profile difference, series and time-domain: 0.001218
10 percent point in units of L_t: 2.433
10 percent depth on junction: 36.97 um
10 percent depth on boundary far from junction: 4.302 um
sealed-lattice length: 50.3 um
sealed-lattice integrated depth, formula: 55.49 um
sealed-lattice integrated depth, time-domain: 55.38 um
sealed-lattice growth for 256 times the time: 3.998
fitted exponent, sealed lattice: 0.2499
sheet test Lambda/L_b: 3
sheet test decay rate times L_b, computed: 0.5313
sheet test decay rate times L_b, formula: 0.5314
sheet test decay rate times L_b, leading law: 0.5774
example tail length with depth diffusion: 15.25 um
change of tail length by depth diffusion: 0.3253 %
Laplace tail exponent in example: 0.1258
Laplace tail exponent if Lambda = L_b: 0.1809
change of depth by storage: -0.1499 %
boundary storage over lattice uptake: 0.8333 %
junction storage over boundary leak: 0.06415 %
lattice-field overlap, sqrt(D_l t)/L_b: 3.464 %
finite-facet loss of leak: 5.809e-11 %
fraction left at end of grain edge: 4.316 %
time when sqrt(D_l t) equals junction width: 11.11 h
time when L_b equals half the facet: 4.34e+06 h
D_t/D_b in example: 1000
D_t/D_b for Lambda = L_b, filled channel: 12.99
D_t/D_b for Lambda = L_b, dry junction q = delta^2: 5196
L_t factor for tenfold D_t: 3.162
L_t factor for tenfold D_b: 0.5623
L_t factor for tenfold D_l: 0.7499
L_t factor for tenfold time: 1.334
no test failed
```
